Dear colleague,

For your Co/Cu(111) contact, the conductance that governs transverse spin is limited from below by the two ordinary spin conductances, and it lies near the Sharvin value of the normal metal when one spin species is hardly reflected. Two derivations follow, then the premises of each, then a model contact with numbers.

## Conventions

The normal metal N has $M$ propagating modes per spin at the Fermi energy; $M$ is its Sharvin conductance in units of $e^2/h$ per spin. The ferromagnet F has magnetisation direction $\mathbf m$, and $\uparrow,\downarrow$ denote spin along $\pm\mathbf m$. Modes carry unit flux, and $r_{s,nm}$ is the amplitude for reflection from mode $m$ into mode $n$ of N with spin $s$. The interface conserves spin along $\mathbf m$. The spin conductances are

$$g_s=\sum_{nm}\left(\delta_{nm}-|r_{s,nm}|^2\right)=M-\sum_{nm}|r_{s,nm}|^2 .$$

Let N hold a spin accumulation $\mu_s$, the difference of the chemical potentials for spins parallel and antiparallel to an axis perpendicular to $\mathbf m$. The spin current from N into F, counted as angular momentum per time along that axis, defines the real part of the mixing conductance:

$$I_s=\frac{\mu_s}{4\pi}\,\mathrm{Re}\,g_{\uparrow\downarrow}. \tag{1}$$

"Thick F" means that waves arriving at the interface from inside F carry no coherence between $\uparrow$ and $\downarrow$. The claim is

$$2\,\mathrm{Re}\,g_{\uparrow\downarrow}=g_\uparrow+g_\downarrow+\sum_{nm}|r_{\uparrow,nm}-r_{\downarrow,nm}|^2,\qquad \mathrm{Re}\,g_{\uparrow\downarrow}\ge\frac{g_\uparrow+g_\downarrow}{2}. \tag{2}$$

## First derivation: coherence lost on reflection

Put $z$ along $\mathbf m$ and the accumulation along $x$. Every incoming mode of N then has the occupation matrix

$$\hat f(E)=\bar f(E)\,\hat 1+\tfrac12 f_s(E)\,\sigma_x,\qquad \int f_s\,dE=\mu_s ,$$

so its off-diagonal element is $f_{\uparrow\downarrow}=f_s/2$. Different incoming modes are uncorrelated. Reflection multiplies the $\uparrow$ amplitude by $r_\uparrow$ and the $\downarrow$ amplitude by $r_\downarrow$, so mode $n$ carries away the coherence $\sum_m r_{\uparrow,nm}r^*_{\downarrow,nm}f_{\uparrow\downarrow}$. Waves from F add nothing to it, because F is thick. The net off-diagonal particle current into F is the incoming part minus the outgoing part:

$$I_{\uparrow\downarrow}=\frac1h\int dE\, f_{\uparrow\downarrow}\sum_{nm}\left(\delta_{nm}-r_{\uparrow,nm}r^*_{\downarrow,nm}\right)=\frac{\mu_s}{2h}\,g_{\uparrow\downarrow},$$

with the amplitudes taken at the Fermi energy and

$$g_{\uparrow\downarrow}=\sum_{nm}\left(\delta_{nm}-r_{\uparrow,nm}r^*_{\downarrow,nm}\right). \tag{3}$$

The $x$ component of the spin current is $(\hbar/2)\,\mathrm{Tr}(\sigma_x\hat I)=\hbar\,\mathrm{Re}\,I_{\uparrow\downarrow}=\mu_s\,\mathrm{Re}\,g_{\uparrow\downarrow}/(4\pi)$, in agreement with (1). The $y$ component is $-\mu_s\,\mathrm{Im}\,g_{\uparrow\downarrow}/(4\pi)$: the imaginary part turns the spin about $\mathbf m$.

Now expand the squared difference and insert the definitions:

$$\begin{aligned}
\sum_{nm}|r_{\uparrow,nm}-r_{\downarrow,nm}|^2
&=\sum_{nm}|r_{\uparrow,nm}|^2+\sum_{nm}|r_{\downarrow,nm}|^2-2\,\mathrm{Re}\sum_{nm}r_{\uparrow,nm}r^*_{\downarrow,nm}\\
&=(M-g_\uparrow)+(M-g_\downarrow)-2\,(M-\mathrm{Re}\,g_{\uparrow\downarrow})\\
&=2\,\mathrm{Re}\,g_{\uparrow\downarrow}-g_\uparrow-g_\downarrow .
\end{aligned}$$

This is the equality in (2). The left side is a sum of squares, so the bound follows. It is attained when $r_\uparrow=r_\downarrow$ in every element, and in no other case.

## Second derivation: counting flips at a rotating magnet

Let N have no accumulation in the laboratory, and let the magnetisation rotate slowly as $\mathbf m(t)=(\cos\omega t,\sin\omega t,0)$. Spins in N are now counted along $z$, which is perpendicular to $\mathbf m$ at all times.

**Probabilities.** The reflection matrix in spin space is

$$\hat r_{nm}=\frac{r_{\uparrow,nm}+r_{\downarrow,nm}}2\,\hat 1+\frac{r_{\uparrow,nm}-r_{\downarrow,nm}}2\,\boldsymbol\sigma\cdot\mathbf m(t),\qquad
\boldsymbol\sigma\cdot\mathbf m=\begin{pmatrix}0&e^{-i\omega t}\\ e^{i\omega t}&0\end{pmatrix}.$$

The first term keeps the $z$ spin. The second reverses it, and its time factor raises the energy by $\hbar\omega$ when the spin goes from down to up and lowers it by $\hbar\omega$ in the opposite case. Summed over modes, the probabilities are

$$K=\tfrac14\sum_{nm}|r_{\uparrow,nm}+r_{\downarrow,nm}|^2,\qquad P=\tfrac14\sum_{nm}|r_{\uparrow,nm}-r_{\downarrow,nm}|^2 .$$

A wave from F has its spin along $\pm\mathbf m$ and emerges with $z$ spin up with weight one half. Unitarity of the scattering matrix then gives the total weight arriving from F in the up modes of N as $T=(g_\uparrow+g_\downarrow)/2$, and also $K+P+T=M$.

**Occupations.** In the frame that rotates with $\mathbf m$, an up electron of laboratory energy $E$ has energy $E-\hbar\omega/2$. F is in equilibrium in that frame. With the Fermi function $f$, the net flow of up electrons from the contact into N is

$$I_+=\frac1h\int dE\left[K f(E)+P f(E-\hbar\omega)+T f\!\left(E-\tfrac{\hbar\omega}{2}\right)-M f(E)\right].$$

Replace $M$ by $K+P+T$ and use $\int[f(E-a)-f(E)]\,dE=a$:

$$I_+=\frac{\omega}{2\pi}\left(P+\frac T2\right).$$

For down electrons each energy shift changes sign, so $I_-=-I_+$. The pumped spin current along $z$ is

$$I_{\rm pump}=\frac\hbar2(I_+-I_-)=\frac{\hbar\omega}{4\pi}\,(T+2P). \tag{4}$$

**Identification.** In the rotating frame the magnet stands still. The up electrons of N have occupation $f(\varepsilon+\hbar\omega/2)$ at rotating-frame energy $\varepsilon$, and the down electrons $f(\varepsilon-\hbar\omega/2)$. This is a static accumulation $\mu_s=-\hbar\omega$ along $z$, perpendicular to $\mathbf m$. By definition (1) the spin current from N into F is $-\hbar\omega\,\mathrm{Re}\,g_{\uparrow\downarrow}/(4\pi)$, so the current from the contact into N is $\hbar\omega\,\mathrm{Re}\,g_{\uparrow\downarrow}/(4\pi)$. Comparison with (4) gives

$$\mathrm{Re}\,g_{\uparrow\downarrow}=T+2P=\frac{g_\uparrow+g_\downarrow}2+\frac12\sum_{nm}|r_{\uparrow,nm}-r_{\downarrow,nm}|^2 ,$$

which is (2) again. The bound now reads $P\ge0$: a transmitted electron contributes one unit to the count, and a spin reversed on reflection contributes two.

## What each route assumes

Both routes assume elastic scattering of independent electrons, conservation of spin along $\mathbf m$ at the interface, a thick F, and amplitudes that are constant over the energy window involved.

- **First route:** a static magnetisation, and an accumulation that is the same in all incoming modes of N. It yields the complex quantity (3).
- **Second route:** a uniform magnetisation that rotates with $\hbar\omega$ small against the exchange splitting, F in equilibrium in the rotating frame, and incoming electrons of N in equilibrium in the laboratory. It yields the real part.

## Why the value can lie near Sharvin

From (3), $M-g_{\uparrow\downarrow}=\sum_{nm} r_{\uparrow,nm}r^*_{\downarrow,nm}$. The Cauchy–Schwarz inequality gives

$$|g_{\uparrow\downarrow}-M|\le\sqrt{(M-g_\uparrow)(M-g_\downarrow)} . \tag{5}$$

If one spin species is fully transmitted, the right side vanishes and $g_{\uparrow\downarrow}=M$, whatever the other species does.

For numbers, take a free-electron model of a contact of your kind, with equal masses on both sides and a flat interface. The assumed Fermi wave vectors are $k_N=$ 13.5 nm⁻¹ in N, and $k_\uparrow=$ 14 nm⁻¹ and $k_\downarrow=$ 8 nm⁻¹ in F. The results belong to this model. The wave vector $q$ parallel to the interface is conserved, and matching the wave and its slope gives

$$r_s(q)=\frac{\sqrt{k_N^2-q^2}-\sqrt{k_s^2-q^2}}{\sqrt{k_N^2-q^2}+\sqrt{k_s^2-q^2}},$$

where the root is $+i\sqrt{q^2-k_s^2}$ for $q>k_s$. Per area $A$, the mode count is $M/A=k_N^2/(4\pi)=$ 14.5 nm⁻². With $u=q^2/k_N^2$, each mode sum becomes $M\int_0^1du$.

| Quantity, divided by $M$ | Value |
|---|---|
| $g_\uparrow$ | 0.988 |
| $g_\downarrow$ | 0.284 |
| lower bound $(g_\uparrow+g_\downarrow)/2$ | 0.636 |
| $\tfrac12\sum\lvert r_\uparrow-r_\downarrow\rvert^2$ | 0.341 |
| $\mathrm{Re}\,g_{\uparrow\downarrow}$ | 0.977 |
| $\lvert g_{\uparrow\downarrow}-M\rvert$ | 0.0444 |
| limit on it from (5) | 0.0936 |

In this model $\mathrm{Re}\,g_{\uparrow\downarrow}/A$ is 14.2 nm⁻², closer to the Sharvin value than to the lower bound. If you know $g_\uparrow$, $g_\downarrow$ and $M$ for your contact, (2) and (5) confine its mixing conductance under the premises above, without knowledge of the reflection phases.